\section*{How does the bias of the Ce 3d $f^0$ line respond to the model parameters?}

I describe Ce 3d photoemission from a CeO$_2$ gate oxide with three configurations: $f^0$, $f^1\underline{L}$ and $f^2\underline{L}^2$, where $\underline{L}$ is a hole in a narrow, otherwise full O 2p band. My parameters are all assumed: f level $\varepsilon_f=1.5$ eV above the band, hopping $V=0.75$ eV, f--f repulsion $U_{ff}=10$ eV and core-hole attraction $U_{fc}=12$ eV. There are $N=14$ f spin-orbitals.

I have been reading the relative weight of the $f^0$ line as the ground-state probability of $f^0$. How does the error change if, one at a time, I raise $U_{fc}$ by 1 eV, $V$ by 0.05 eV, or $\varepsilon_f$ by 0.5 eV?

\subsection*{Answer}

In your model the line is too weak. Raising $U_{fc}$ or $\varepsilon_f$ reduces the relative error; raising $V$ increases it.

\textbf{Conventions.} Energies are counted from $f^0$ with a full band, separately with and without the core hole. I use the sudden approximation, leave out core--valence multiplet coupling, and normalise the weights to one within one spin--orbit component. With $V>0$, the ground-state matrix is
\begin{equation}
H=\begin{pmatrix}0&t_1&0\\ t_1&\varepsilon_f&t_2\\ 0&t_2&2\varepsilon_f+U_{ff}\end{pmatrix},\qquad
t_1=\sqrt{N}\,V,\quad t_2=\sqrt{2(N-1)}\,V .
\end{equation}
The core hole replaces $\varepsilon_f$ by $\varepsilon_f-U_{fc}$. Let $a_0,a_1,a_2$ be the ground-state coefficients and $E<0$ the ground-state energy.

\textbf{The bias.} Let $\Delta=U_{fc}-\varepsilon_f>0$. In the final state, $f^0$ lies above $f^1$ by $\Delta$, so to first order in the hopping
\begin{equation}
|\tilde f^0\rangle=|f^0\rangle+\frac{t_1}{\Delta}\,|f^1\rangle .
\end{equation}
The first row of the ground-state eigenvalue equation gives $t_1a_1=Ea_0$. Hence $a_0$ and $a_1$ have opposite signs, and the two contributions to the overlap interfere destructively:
\begin{equation}
w_0=\left(|a_0|-|a_1|\frac{t_1}{\Delta}\right)^2,\qquad
\rho=\frac{w_0}{a_0^2}=(1-b)^2,\qquad b=\frac{|E|}{\Delta}.
\end{equation}
For your parameters $E=-2.541$ eV and $b=0.242$, so $\rho=0.575$. A value $\rho=1$ would mean no bias.

\textbf{Reasoning first.} For a small change, $\delta\rho=-2(1-b)\,\delta b$. Since $b<1$ here, $\rho$ moves opposite to $b$.

\emph{Stronger core-hole attraction.} The ground state does not contain $U_{fc}$, so $E$ stays put while $\Delta$ grows. Thus $b$ falls and $\rho$ rises:
\begin{equation}
\frac{\partial b}{\partial U_{fc}}=-\frac{b}{\Delta}.
\end{equation}

\emph{Stronger hopping.} Now $\Delta$ stays put. The Hellmann--Feynman theorem gives
\begin{equation}
V\frac{\partial E}{\partial V}=E-\varepsilon_f a_1^2-(2\varepsilon_f+U_{ff})a_2^2<0,\qquad
\frac{\partial b}{\partial V}=-\frac{1}{\Delta}\frac{\partial E}{\partial V}.
\end{equation}
The ground state is stabilised further, $b$ rises and $\rho$ falls.

\emph{Higher f level.} Two effects compete: $|E|$ shrinks, but so does $\Delta$. With the f occupancy $n_f=a_1^2+2a_2^2=\partial E/\partial\varepsilon_f$,
\begin{equation}
\frac{\partial b}{\partial\varepsilon_f}=\frac{b-n_f}{\Delta}.
\end{equation}
Here $n_f=0.492$ exceeds $b$, so the loss of stabilisation wins and $\rho$ rises.

\textbf{Now the calculation.} To go beyond first order, diagonalise both matrices. Let $F$ be the highest final-state eigenvalue, which belongs to the $f^0$ line, and $c_i$ its coefficients. The first and third rows of the eigenvalue equations give
\begin{equation}
\frac{a_1}{a_0}=\frac{E}{t_1},\quad
\frac{a_2}{a_1}=\frac{t_2}{E-2\varepsilon_f-U_{ff}},\quad
\frac{c_1}{c_0}=\frac{F}{t_1},\quad
\frac{c_2}{c_1}=\frac{t_2}{F+2\Delta-U_{ff}} .
\end{equation}
The full weight $W_0$ then follows from
\begin{equation}
R=\frac{W_0}{a_0^2}=\frac{\left(1+\dfrac{a_1c_1}{a_0c_0}+\dfrac{a_2c_2}{a_0c_0}\right)^2}{1+(c_1/c_0)^2+(c_2/c_0)^2}.
\end{equation}
The starting value is $R=0.542$. The changes are:

\begin{center}
\begin{tabular}{lccc}
Change & slope estimate of $\delta\rho$ & $\delta\rho$ from $(1-b)^2$ & full $\delta R$\\
\hline
$U_{fc}$ up by 1 eV & $0.0349$ & $0.0323$ & $0.0387$\\
$V$ up by 0.05 eV & $-0.0341$ & $-0.0339$ & $-0.0351$\\
$\varepsilon_f$ up by 0.5 eV & $0.0180$ & $0.0170$ & $0.0072$
\end{tabular}
\end{center}

All three signs agree. For $U_{fc}$ and $V$ the slope estimate is within a fifth of the full change. For $\varepsilon_f$ the full change is less than half the first-order one. The denominator of $R$ matters here: a smaller $\Delta$ mixes more $f^1$ and $f^2$ into the final state, which takes weight from the line. With the denominator held at its starting value, $R$ would have risen by 0.0134.

\textbf{What this does to an occupancy reading.} At your starting parameters $a_0^2=0.535$ but $W_0=0.290$. Taking $1-W_0=0.710$ as the f occupancy therefore overstates the model's $n_f=0.492$. Raising $U_{fc}$ leaves $a_0^2$ and $n_f$ untouched, yet $W_0$ grows by 0.0207. Your reading would report that as a loss of f occupancy, although the ground state has not changed.